# Comment on ranking solvent volatility by normal boiling point: verification in Python

```python
"""Result under test: liquids A and B boil at T_A < T_B under p0 = 1 atm.
With constant vaporisation enthalpies H_A, H_B and ideal vapour, their
vapour-pressure curves cross below both boiling points if and only if
H_A > H_B, at T* = (H_A - H_B)/(H_A/T_A - H_B/T_B).  Below T* the
higher-boiling liquid B has the higher vapour pressure.
Symbols: R gas constant, p vapour pressure, T temperature,
S = H/T_boil vaporisation entropy at the normal boiling point.
Calculations use SI units, except that P0, P_RED and pressures scaled
by P0 are in Torr; ln_p always means ln(p/p0).
"""
import numpy as np
from scipy.constants import R, atm, torr
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

P0 = atm / torr                      # Torr
T_A, H_A = 390.0, 46e3               # rough, 1-butanol regime
T_B, H_B = 400.0, 38e3               # rough, n-octane regime
T_WORK = 300.0
T_FREEZE, T_CRIT = 220.0, 560.0      # rough common liquid range
T_LOW = 250.0                        # lower end of integration


def ln_p(T, H, T_boil):
    """Closed form for constant enthalpy and ideal vapour."""
    return -H / R * (1 / T - 1 / T_boil)


def curve(H, T_boil, dcp=0.0, dv=0.0, T_ref=350.0):
    """Integrate the Clapeyron equation downward from the boiling point.

    Enthalpy: H + dcp*(T - T_ref).  Volume change: R*T/p + dv, where dv is
    the second virial coefficient minus the liquid molar volume.
    """
    def slope(T, y):
        p = atm * np.exp(y[0])
        enthalpy = H + dcp * (T - T_ref)
        return [enthalpy / (T * p * (R * T / p + dv))]
    sol = solve_ivp(slope, (T_boil, T_LOW), [0.0], method="DOP853",
                    rtol=1e-10, atol=1e-12, max_step=5.0,
                    dense_output=True)
    assert sol.success
    return lambda T: float(sol.sol(T)[0])


def crossing(curve_a, curve_b):
    return brentq(lambda T: curve_a(T) - curve_b(T), 255.0, 389.9)


# Closed pressure law against numerical integration
num_A, num_B = curve(H_A, T_A), curve(H_B, T_B)
for T in (260.0, 300.0, 340.0, 380.0):
    assert abs(num_A(T) - ln_p(T, H_A, T_A)) < 1e-6
    assert abs(num_B(T) - ln_p(T, H_B, T_B)) < 1e-6

# Crossing formula against a root search on the integrated curves
S_A, S_B = H_A / T_A, H_B / T_B
T_star = (H_A - H_B) / (S_A - S_B)
T_star_num = crossing(num_A, num_B)
assert abs(T_star - T_star_num) < 1e-3
assert T_FREEZE < T_WORK < T_star < T_A < T_B < T_CRIT
p_star = P0 * np.exp(ln_p(T_star, H_A, T_A))

# Pressure ratio written with T*
ratio = np.exp((H_A - H_B) / R * (1 / T_WORK - 1 / T_star))
ratio_num = np.exp(num_B(T_WORK) - num_A(T_WORK))
assert abs(ratio - ratio_num) < 1e-5 and ratio > 1

# Theorem: count sign changes of ln(p_A/p_B) in three temperature regions
rng = np.random.default_rng(4)
counts = {"below": 0, "above": 0, "none": 0}
for _ in range(600):
    ta = rng.uniform(300, 450)
    tb = ta + rng.uniform(5, 80)
    ha, hb = rng.uniform(25e3, 60e3, 2)
    if abs(ha - hb) < 1e3:
        continue                     # keeps crossings inside the scan
    regions = (np.geomspace(1, ta, 300), np.linspace(ta, tb, 100),
               np.geomspace(tb, 1e9, 300))
    found = []
    for grid in regions:
        sign = np.sign(ln_p(grid, ha, ta) - ln_p(grid, hb, tb))
        found.append(int(np.count_nonzero(sign[1:] != sign[:-1])))
    if ha > hb:
        expected, kind = [1, 0, 0], "below"
    elif hb / tb > ha / ta:
        expected, kind = [0, 0, 1], "above"
    else:
        expected, kind = [0, 0, 0], "none"
    assert found == expected, (ta, tb, ha, hb, found)
    counts[kind] += 1
assert min(counts.values()) > 5

# Smallest H_A that reverses the order at the working temperature
H_need = H_B * (1 / T_WORK - 1 / T_B) / (1 / T_WORK - 1 / T_A)
H_need_num = brentq(lambda h: curve(h, T_A)(T_WORK) - num_B(T_WORK),
                    35e3, 50e3, xtol=1e-3)
assert abs(H_need - H_need_num) < 0.1
assert H_B < H_need < H_A

# Equal vaporisation entropies: boiling-point order holds at all T
S_EQUAL = 88.0
eq_A, eq_B = curve(S_EQUAL * T_A, T_A), curve(S_EQUAL * T_B, T_B)
for T in np.linspace(255, 389, 30):
    law = S_EQUAL * (T_B - T_A) / (R * T)
    assert abs(eq_A(T) - eq_B(T) - law) < 1e-6 and law > 0

# Boiling points at reduced pressure
P_RED = 10.0
log_red = np.log(P_RED / P0)
red_A = 1 / (1 / T_A - R * log_red / H_A)
red_B = 1 / (1 / T_B - R * log_red / H_B)
assert abs(brentq(lambda T: num_A(T) - log_red, 255, 389) - red_A) < 1e-3
assert abs(brentq(lambda T: num_B(T) - log_red, 255, 389) - red_B) < 1e-3
assert red_B < red_A

# Neglected effects, with rough sizes
DCP_A, DCP_B = -100.0, -70.0         # J/(mol K), vapour minus liquid
VIRIAL, V_LIQ = -1.5e-3, 1.5e-4      # m3/mol
DV = VIRIAL - V_LIQ
cases = {
    "base model": (num_A, num_B),
    "H(T), H given at 350 K": (curve(H_A, T_A, DCP_A),
                               curve(H_B, T_B, DCP_B)),
    "H(T), H given at boiling pt": (curve(H_A, T_A, DCP_A, T_ref=T_A),
                                    curve(H_B, T_B, DCP_B, T_ref=T_B)),
    "non-ideal vapour, both": (curve(H_A, T_A, dv=DV),
                               curve(H_B, T_B, dv=DV)),
    "non-ideal vapour, B only": (num_A, curve(H_B, T_B, dv=DV)),
    "H(T) at 350 K + non-ideal": (curve(H_A, T_A, DCP_A, DV),
                                  curve(H_B, T_B, DCP_B, DV)),
}
case_rows = []
for name, (fa, fb) in cases.items():
    pa, pb = P0 * np.exp(fa(T_WORK)), P0 * np.exp(fb(T_WORK))
    tx = crossing(fa, fb)
    assert pb > pa and T_WORK < tx < T_A
    case_rows.append((name, pa, pb, pb / pa, tx))
inert_gas = np.expm1(V_LIQ * atm / (R * T_WORK))
assert inert_gas < 0.02

# Errors of 1 kJ/mol in each enthalpy
corner_rows = []
for da, db in ((-1e3, 1e3), (1e3, -1e3)):
    fa, fb = curve(H_A + da, T_A), curve(H_B + db, T_B)
    r = np.exp(fb(T_WORK) - fa(T_WORK))
    tx = crossing(fa, fb)
    assert r > 1 and T_WORK < tx < T_A
    corner_rows.append(((H_A + da) / 1e3, (H_B + db) / 1e3, r, tx))

print(f"R = {R:.4f} J/(mol K); p0 = {P0:.0f} Torr")
print(f"A: boiling point {T_A:.0f} K, H_A = {H_A/1e3:.0f} kJ/mol (rough)")
print(f"B: boiling point {T_B:.0f} K, H_B = {H_B/1e3:.0f} kJ/mol (rough)")
print(f"common liquid range, rough: {T_FREEZE:.0f} to {T_CRIT:.0f} K")
print(f"S_A = {S_A:.2f}, S_B = {S_B:.2f} J/(mol K)")
print(f"S_A - S_B = {S_A-S_B:.2f} J/(mol K)")
print(f"S_A/S_B = {S_A/S_B:.4f}; T_B/T_A = {T_B/T_A:.4f}")
print(f"crossing: formula {T_star:.2f} K, root search {T_star_num:.2f} K")
print(f"pressure at crossing = {p_star:.1f} Torr")
print("T (K), p_A (Torr), p_B (Torr), p_B/p_A:")
for T in (280.0, 300.0, 320.0, T_star, 370.0, 390.0, 400.0):
    pa = P0 * np.exp(ln_p(T, H_A, T_A))
    pb = P0 * np.exp(ln_p(T, H_B, T_B))
    print(f"  {T:.1f}  {pa:.2f}  {pb:.2f}  {pb/pa:.3f}")
print(f"at {T_WORK:.0f} K: ln(p_A/p0) = {ln_p(T_WORK, H_A, T_A):.4f}, "
      f"ln(p_B/p0) = {ln_p(T_WORK, H_B, T_B):.4f}")
print(f"threshold H_A/H_B at {T_WORK:.0f} K = {H_need/H_B:.4f}; "
      f"actual = {H_A/H_B:.4f}")
print(f"threshold H_A at {T_WORK:.0f} K = {H_need/1e3:.2f} kJ/mol")
print(f"boiling points at {P_RED:.0f} Torr: A {red_A:.1f} K, "
      f"B {red_B:.1f} K")
print(f"equal entropies {S_EQUAL:.0f} J/(mol K), {T_WORK:.0f} K: "
      f"p_A = {P0*np.exp(eq_A(T_WORK)):.1f}, "
      f"p_B = {P0*np.exp(eq_B(T_WORK)):.1f} Torr")
print("random pairs, crossing below both / above both / none: "
      f"{counts['below']} / {counts['above']} / {counts['none']}")
print(f"rough heat-capacity changes: A {DCP_A:.0f}, B {DCP_B:.0f} J/(mol K)")
print(f"rough second virial coefficient = {VIRIAL*1e6:.0f} cm3/mol")
print(f"rough liquid molar volume = {V_LIQ*1e6:.0f} cm3/mol")
print(f"case: p_A, p_B (Torr), p_B/p_A at {T_WORK:.0f} K; crossing (K)")
for name, pa, pb, r, tx in case_rows:
    print(f"  {name}: {pa:.2f}, {pb:.2f}, {r:.3f}; {tx:.1f}")
print(f"liquid compression alone, inert gas at 1 atm: p rises by {100*inert_gas:.2f} %")
for ha, hb, r, tx in corner_rows:
    print(f"H_A = {ha:.0f}, H_B = {hb:.0f} kJ/mol: "
          f"p_B/p_A = {r:.3f} at {T_WORK:.0f} K, crossing {tx:.1f} K")
print("all good")
```

Output:

```
R = 8.3145 J/(mol K); p0 = 760 Torr
A: boiling point 390 K, H_A = 46 kJ/mol (rough)
B: boiling point 400 K, H_B = 38 kJ/mol (rough)
common liquid range, rough: 220 to 560 K
S_A = 117.95, S_B = 95.00 J/(mol K)
S_A - S_B = 22.95 J/(mol K)
S_A/S_B = 1.2416; T_B/T_A = 1.0256
crossing: formula 348.60 K, root search 348.60 K
pressure at crossing = 141.0 Torr
T (K), p_A (Torr), p_B (Torr), p_B/p_A:
  280.0  2.89  5.68  1.967
  300.0  10.78  16.86  1.564
  320.0  34.13  43.68  1.280
  348.6  141.00  141.00  1.000
  370.0  353.01  300.94  0.852
  390.0  760.00  566.99  0.746
  400.0  1083.52  760.00  0.701
at 300 K: ln(p_A/p0) = -4.2558, ln(p_B/p0) = -3.8086
threshold H_A/H_B at 300 K = 1.0833; actual = 1.2105
threshold H_A at 300 K = 41.17 kJ/mol
boiling points at 10 Torr: A 298.8 K, B 290.1 K
equal entropies 88 J/(mol K), 300 K: p_A = 31.8, p_B = 22.3 Torr
random pairs, crossing below both / above both / none: 280 / 229 / 47
rough heat-capacity changes: A -100, B -70 J/(mol K)
rough second virial coefficient = -1500 cm3/mol
rough liquid molar volume = 150 cm3/mol
case: p_A, p_B (Torr), p_B/p_A at 300 K; crossing (K)
  base model: 10.78, 16.86, 1.564; 348.6
  H(T), H given at 350 K: 9.92, 16.30, 1.642; 349.1
  H(T), H given at boiling pt: 6.85, 11.48, 1.674; 348.0
  non-ideal vapour, both: 10.21, 15.98, 1.566; 348.7
  non-ideal vapour, B only: 10.78, 15.98, 1.483; 342.9
  H(T) at 350 K + non-ideal: 9.40, 15.45, 1.644; 349.2
liquid compression alone, inert gas at 1 atm: p rises by 0.61 %
H_A = 45, H_B = 39 kJ/mol: p_B/p_A = 1.290 at 300 K, crossing 335.5 K
H_A = 47, H_B = 37 kJ/mol: p_B/p_A = 1.896 at 300 K, crossing 357.0 K
all good
```
